# Depolarising field of a ribbon polarised across its width: verification in Python

```python
"""Depolarising field of a long ribbon polarised across its width.

Result under test: E_centre = -2 P / (pi eps0 W), for a rigid uniform sheet
polarisation P (C/m), width W, vacuum outside, no free edge charge.
Other symbols: t thickness, L length, s sheet susceptibility (a length, with
induced sheet polarisation eps0*s*E), kappa substrate permittivity,
f fraction of the edge charge left after compensation by free carriers, in the
gap-limited estimate: the edge-to-edge drop is pinned at gap/e. Band filling,
which is left out here, leaves a larger drop and a larger centre field.
Reduced units in the tests: P = eps0 = 1, so fields are in P/(eps0*length).
"""
import numpy as np
from scipy.constants import epsilon_0, physical_constants
from scipy.integrate import quad, dblquad

pi = np.pi


def centre_field(width):
    """Magnitude of the rigid thin-ribbon field at the centre."""
    return 2 / (pi * width)


def profile(x, width):
    """Magnitude of the rigid thin-ribbon field at position x."""
    return (1 / (width / 2 - x) + 1 / (width / 2 + x)) / (2 * pi)


def thickness_factor(t, width):
    return np.arctan(t / width) / (t / width)


def length_factor(length, width):
    return length / np.hypot(length, width)


def rigid_drop(width, a):
    return np.log((width - a) / a) / pi


# --- Point dipoles on a square lattice (spacing 1, moment 1 along x) ---
def dipole_sum(x, y):
    r2 = x**2 + y**2
    return np.sum((3 * x**2 - r2) / r2**2.5)


def infinite_sheet_sum(radius):
    """Sum in a disc, plus the continuum remainder pi/radius."""
    y = np.arange(-radius, radius + 1, dtype=float)
    total = 0.0
    for x in range(-radius, radius + 1):
        inside = y[(y**2 + x**2 <= radius**2) & (y**2 + x**2 > 0)]
        total += dipole_sum(float(x), inside)
    return total + pi / radius


def ribbon_sum(half_columns, site):
    """Field at column 'site' of a ribbon with 2*half_columns+1 columns."""
    y = np.arange(-20000, 20001, dtype=float)
    total = 0.0
    for column in range(-half_columns, half_columns + 1):
        x = float(column - site)
        total += dipole_sum(x, y if x != 0 else y[y != 0])
    return total


local_constant = infinite_sheet_sum(1500)
M = 50
lattice_width = 2 * M + 1
lattice_fields = {}
for site in (0, 25):
    lattice_fields[site] = (local_constant - ribbon_sum(M, site)) / (4 * pi)
    expected = profile(site, lattice_width)
    assert abs(lattice_fields[site] / expected - 1) < 2e-3
assert abs(lattice_fields[0] / centre_field(lattice_width) - 1) < 2e-3

# --- Removed outer line dipoles give the same centre field ---
outer = 2 * quad(lambda x: 1 / (2 * pi * x**2), 1.5, np.inf)[0]
assert abs(outer / centre_field(3.0) - 1) < 1e-8

# --- Finite thickness and finite length, from Coulomb's law ---
for t_test in (0.3, 2.0):
    face = dblquad(lambda y, z: 0.5 / (0.25 + y*y + z*z)**1.5,
                   -t_test / 2, t_test / 2, -np.inf, np.inf)[0]
    coulomb = 2 * face / (4 * pi * t_test)
    formula = centre_field(1.0) * thickness_factor(t_test, 1.0)
    assert abs(coulomb / formula - 1) < 1e-6
slab = centre_field(1.0) * thickness_factor(1e4, 1.0) * 1e4
assert abs(slab - 1) < 1e-3
line = quad(lambda y: 0.5 / (0.25 + y*y)**1.5, -1.5, 1.5)[0]
coulomb = 2 * line / (4 * pi)
assert abs(coulomb / (centre_field(1.0) * length_factor(3.0, 1.0)) - 1) < 1e-8

# --- Rigid potential drop by quadrature of the profile ---
drop_quad = quad(lambda x: profile(x, 10.0), -4.5, 4.5)[0]
assert abs(drop_quad / rigid_drop(10.0, 0.5) - 1) < 1e-8


# --- Line charge above a dielectric half-space (z < 0) ---
def line_field(x, z, height):
    r2 = x**2 + (z - height)**2
    return np.array([x, z - height]) / (2 * pi * r2)


def above_field(x, z, height, kappa):
    image = (1 - kappa) / (1 + kappa)
    return line_field(x, z, height) + image * line_field(x, z, -height)


kappa = 3.9
substrate_factor = 2 / (1 + kappa)
for x in (0.2, 1.0, 4.0):
    up = above_field(x, 0.0, 0.7, kappa)
    down = substrate_factor * line_field(x, 0.0, 0.7)
    assert abs(up[0] - down[0]) < 1e-12
    assert abs(up[1] - kappa * down[1]) < 1e-12
near = above_field(1.0, 1e-5, 1e-5, kappa)[0] * 2 * pi
assert abs(near / substrate_factor - 1) < 1e-6


# --- Polarisable ribbon: cells of constant p, line charges at boundaries ---
def cell_kernel(width, n):
    bounds = np.linspace(-width / 2, width / 2, n + 1)
    x = (bounds[1:] + bounds[:-1]) / 2
    inverse = 1 / (x[:, None] - bounds[None, :])
    return x, (inverse[:, 1:] - inverse[:, :-1]) / (2 * pi)


def solve_ribbon(width, s, n=1501, free_edge=0.0):
    """Return centre polarisation, centre field magnitude, potential drop.
    free_edge: free line charge, -free_edge at +W/2, +free_edge at -W/2."""
    x, kernel = cell_kernel(width, n)
    free = free_edge * (1/(x + width/2) - 1/(x - width/2)) / (2 * pi)
    p = np.linalg.solve(np.eye(n) - s * kernel, 1 + s * free)
    field = kernel @ p + free
    return p[n // 2], -field[n // 2], -np.sum(field) * width / n


# An elliptic profile must give the uniform field 1/width (thin ellipse).
x, kernel = cell_kernel(1.0, 1501)
ellipse = -(kernel @ np.sqrt(1 - 4 * x**2))
assert abs(ellipse[750] - 1) < 5e-3
assert abs(ellipse[375] - 1) < 5e-3

# --- Example: rough values, tin monochalcogenide monolayer ---
P = 200e-12          # C/m
W, L, t, s = 100.0, 1000.0, 0.6, 7.0   # nm
gap = 1.5            # eV
edge_distance = 1.0  # nm
volts = P / epsilon_0            # P/eps0 in volts
to_MV_cm = volts * 10            # reduced field (1/nm) to MV/cm

coarse = solve_ribbon(W, s, 501)
p_c, e_c, drop = solve_ribbon(W, s)
assert abs(coarse[1] / e_c - 1) < 0.01
assert abs(coarse[2] / drop - 1) < 0.02
soft = solve_ribbon(W, 4 * s)

# With 1501 cells at every width, the drop comes out too low by about 0.1 V
# at 100 nm, 0.3 V at 300 nm and 1 V at 1000 nm.
widths = (10.0, 30.0, 100.0, 300.0, 1000.0)
table = []
for w in widths:
    _, field_w, drop_w = solve_ribbon(w, s)
    left = min(1.0, gap / (drop_w * volts))
    table.append((w, centre_field(w) * to_MV_cm, field_w / centre_field(w),
                  drop_w * volts, left, left * field_w * to_MV_cm * 1000))
assert abs(table[-1][2] - 1) < 0.03
assert all(b[3] > a[3] for a, b in zip(table, table[1:]))
assert all(b[5] < a[5] for a, b in zip(table, table[1:]))
narrow_ratio = solve_ribbon(s / 5, s, 501)[1] / centre_field(s / 5)
assert narrow_ratio < 0.5

# Free edge charge put in explicitly must bring the drop down to the gap.
f = gap / (drop * volts)
assert f < 1
_, e_comp, drop_comp = solve_ribbon(W, s, free_edge=1 - f)
assert abs(drop_comp * volts / gap - 1) < 1e-6
assert abs(e_comp / (f * e_c) - 1) < 1e-6

# Main formula once more in atomic units: magnitude 8 P / W.
bohr = physical_constants["Bohr radius"][0]
charge = physical_constants["elementary charge"][0]
au_field = physical_constants["atomic unit of electric field"][0]
P_au, W_au = P * bohr / charge, W * 1e-9 / bohr
E_SI = 2 * P / (pi * epsilon_0 * W * 1e-9)
assert abs(8 * P_au / W_au * au_field / E_SI - 1) < 1e-6

print("LATTICE TEST (spacing 1, P/eps0 = 1)")
print(f"ribbon width: {lattice_width} spacings")
print(f"local-field sum, infinite sheet: {local_constant:.4f}")
print(f"centre field from lattice: {lattice_fields[0]:.6f}")
print(f"centre field from formula: {centre_field(lattice_width):.6f}")
print(f"field 25 columns off centre, lattice: {lattice_fields[25]:.6f}")
print(f"field 25 columns off centre, formula: "
      f"{profile(25, lattice_width):.6f}")
print("EXAMPLE INPUTS (rough)")
print(f"P = {P*1e12:.0f} pC/m, W = {W:.0f} nm, L = {L:.0f} nm")
print(f"t = {t} nm, s = {s} nm, gap = {gap} eV, kappa = {kappa}")
print(f"P/t = {P/(t*1e-9)*100:.1f} uC/cm2")
print(f"P/eps0 = {volts:.2f} V")
print("RIGID RIBBON")
print(f"centre field magnitude: {E_SI/1e8:.3f} MV/cm")
print(f"same in atomic units: {E_SI/au_field:.3e}")
print(f"field {edge_distance:.0f} nm from an edge: "
      f"{profile(W/2-edge_distance, W)*to_MV_cm:.1f} MV/cm")
print(f"wide-ribbon limit at that distance: "
      f"{to_MV_cm/(2*pi*edge_distance):.1f} MV/cm")
print(f"slab field P/(eps0 t): {to_MV_cm/t:.0f} MV/cm")
print(f"drop between points {edge_distance:.0f} nm inside edges: "
      f"{rigid_drop(W, edge_distance)*volts:.1f} V")
print("CORRECTION FACTORS TO THE CENTRE FIELD")
print(f"thickness: {thickness_factor(t, W):.6f}")
print(f"finite length: {length_factor(L, W):.4f}")
print(f"substrate, rigid ribbon: {substrate_factor:.3f}")
print(f"polarisable sheet, s = {s:.0f} nm: {e_c/centre_field(W):.3f}")
print(f"soft lattice, s = {4*s:.0f} nm: {soft[1]/centre_field(W):.3f}")
print(f"very narrow ribbon, W = s/5: {narrow_ratio:.3f}")
print("POLARISABLE RIBBON AND COMPENSATION, W = 100 nm")
print(f"centre polarisation p/P, s = {s:.0f} nm: {p_c:.3f}")
print(f"centre polarisation p/P, s = {4*s:.0f} nm: {soft[0]:.3f}")
print(f"centre field without compensation: {e_c*to_MV_cm:.3f} MV/cm")
print(f"potential drop edge to edge: {drop*volts:.1f} V")
print(f"same drop, s = {4*s:.0f} nm: {soft[2]*volts:.1f} V")
print(f"fraction f of edge charge left, gap-limited estimate: {f:.4f}")
print(f"centre field, gap-limited estimate (no band filling): {e_comp*to_MV_cm*1000:.1f} kV/cm")
print("WIDTH TABLE: W (nm) | rigid field (MV/cm) | polarisable/rigid |")
print("  drop (V) | gap-limited f | gap-limited centre field (kV/cm)")
for row in table:
    print(f"{row[0]:6.0f} | {row[1]:7.3f} | {row[2]:.3f} | "
          f"{row[3]:5.1f} | {row[4]:.4f} | {row[5]:7.2f}")
print("no test failed")
```

Output:

```
LATTICE TEST (spacing 1, P/eps0 = 1)
ribbon width: 101 spacings
local-field sum, infinite sheet: 4.5168
centre field from lattice: 0.006303
centre field from formula: 0.006303
field 25 columns off centre, lattice: 0.008349
field 25 columns off centre, formula: 0.008349
EXAMPLE INPUTS (rough)
P = 200 pC/m, W = 100 nm, L = 1000 nm
t = 0.6 nm, s = 7.0 nm, gap = 1.5 eV, kappa = 3.9
P/t = 33.3 uC/cm2
P/eps0 = 22.59 V
RIGID RIBBON
centre field magnitude: 1.438 MV/cm
same in atomic units: 2.796e-04
field 1 nm from an edge: 36.3 MV/cm
wide-ribbon limit at that distance: 36.0 MV/cm
slab field P/(eps0 t): 376 MV/cm
drop between points 1 nm inside edges: 33.0 V
CORRECTION FACTORS TO THE CENTRE FIELD
thickness: 0.999988
finite length: 0.9950
substrate, rigid ribbon: 0.408
polarisable sheet, s = 7 nm: 1.059
soft lattice, s = 28 nm: 1.044
very narrow ribbon, W = s/5: 0.261
POLARISABLE RIBBON AND COMPENSATION, W = 100 nm
centre polarisation p/P, s = 7 nm: 0.953
centre polarisation p/P, s = 28 nm: 0.814
centre field without compensation: 1.523 MV/cm
potential drop edge to edge: 34.6 V
same drop, s = 28 nm: 23.5 V
fraction f of edge charge left, gap-limited estimate: 0.0433
centre field, gap-limited estimate (no band filling): 66.0 kV/cm
WIDTH TABLE: W (nm) | rigid field (MV/cm) | polarisable/rigid |
  drop (V) | gap-limited f | gap-limited centre field (kV/cm)
    10 |  14.380 | 0.865 |  15.8 | 0.0950 | 1182.21
    30 |   4.793 | 1.058 |  25.0 | 0.0600 |  304.34
   100 |   1.438 | 1.059 |  34.6 | 0.0433 |   66.01
   300 |   0.479 | 1.029 |  42.7 | 0.0351 |   17.32
  1000 |   0.144 | 1.011 |  50.9 | 0.0294 |    4.28
no test failed
```
